# Linear-parabolic internal oxidation with a surface-transfer resistance and its crossover depths: a numerical check

```python
"""
Internal oxidation of a dilute alloy A-B with a surface resistance.
Result under test:  X^2 + 2 L X = 2 L v0 t,   L = D/k,   v0 = k e
  X    depth of the oxidation front        t    time
  D    diffusivity of dissolved oxygen     k    surface transfer coefficient
  e    N_eq/(n N_B): dissolved oxygen at gas equilibrium divided by the
       oxygen needed to oxidise the solute (oxide BO_n, solute fraction N_B)
Equal resistances at X = L; limiting depth laws meet at X = 2 L.
Reduced variables: a = X/L, T = v0 t/L, so the law reads T = a + a^2/2.
"""
import numpy as np
from scipy.constants import R
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf


def depth_law(time, v0, L):
    return -L + np.sqrt(L * L + 2 * L * v0 * time)


def storage_term(a):
    """First correction to T, per unit e, from oxygen held in solution."""
    return a * a * (3 + a) / (6 * (1 + a))


def trap_simulation(e, dx, depth_max):
    """Transient diffusion into saturable traps; the front is not imposed."""
    cells = int(round(depth_max / dx))
    trap = 1 / e
    dt = 0.4 * dx * dx
    total = np.zeros(cells + 2)
    flux = np.zeros(cells + 3)
    front, steps = 0, 0
    times, surface = [], []
    while front < cells:
        free = np.maximum(total - trap, 0.0)
        flux[0] = (1 - free[0]) / (1 + dx / 2)
        flux[1:-1] = (free[:-1] - free[1:]) / dx
        total += dt / dx * (flux[:-1] - flux[1:])
        steps += 1
        if total[front] >= trap:
            times.append(e * steps * dt)
            surface.append(1 - flux[0])
            front += 1
    return dx * np.arange(1, cells + 1), np.array(times), np.array(surface)


def mobile_solute(dx, t_end, length, D_B, v0, L):
    """Quasi-steady oxygen supply meets solute that diffuses to the front.
    Returns the time of first surface exhaustion and the final front depth."""
    dt = 0.4 * dx * dx / D_B
    solute = np.ones(int(length / dx))
    front, first = 0, None
    for step in range(int(round(t_end / dt))):
        ahead = solute[front:]
        move = 0.4 * (ahead[1:] - ahead[:-1])
        ahead[:-1] += move
        ahead[1:] -= move
        position = (front + 0.5) * dx
        solute[front] -= dt / dx * v0 / (1 + position / L)
        while solute[front] <= 0:
            solute[front + 1] += solute[front]
            solute[front] = 0.0
            front += 1
            if first is None:
                first = (step + 1) * dt
    return first, (front + 0.5) * dx


# ---- transient simulation against the law and its first correction ----
e_test, dx_test = 0.1, 0.025
edge, T_sim, c_surf = trap_simulation(e_test, dx_test, 2.1)
print("TRANSIENT SIMULATION, e = %.2f (reduced units)" % e_test)
for a in (0.5, 1.0, 2.0):
    i = int(round(a / dx_test)) - 1
    T_law = a + a * a / 2
    excess = (T_sim[i] - T_law) / e_test
    # grid moves the zero of oxygen by half a cell: a few percent of excess
    assert abs(excess / storage_term(a) - 1) < 0.08
    assert T_law < T_sim[i] < (1 + e_test) * T_law
    assert abs(c_surf[i] - a / (1 + a)) < 0.03
    print("X/L=%.1f: T sim %.4f, law %.4f, corrected %.4f"
          % (a, T_sim[i], T_law, T_law + e_test * storage_term(a)))
    print("   N_s/N_eq: sim %.3f, law %.3f" % (c_surf[i], a / (1 + a)))
for a in (1.0, 2.0):
    i = int(round(a / dx_test)) - 1
    slope = np.log(edge[i + 4] / edge[i - 4]) / np.log(T_sim[i + 4] / T_sim[i - 4])
    expected = (a + 2) / (2 * (a + 1))
    assert abs(slope - expected) < 0.02   # finite e shifts it slightly
    print("exponent at X/L=%.0f: sim %.3f, law %.3f" % (a, slope, expected))
gradient, intercept = np.polyfit(edge[19:], T_sim[19:] / edge[19:], 1)
assert abs(intercept / gradient - 2) < 0.15   # storage at e = 0.1 lowers it
print("t/X plot, intercept/slope: %.3f L (law 2 L)" % (intercept / gradient))

# ---- exact weighted balance on the similarity solution for k -> infinity ----
def similarity_root(e):
    return brentq(lambda g: np.sqrt(np.pi) * g * np.exp(g * g) * erf(g) - e,
                  1e-6, 3, xtol=1e-14)

g = similarity_root(1.0)
moment = quad(lambda x: x * (1 - erf(x / 2) / erf(g)), 0, 2 * g)[0]
assert abs((2 * g) ** 2 / 2 + moment - 1) < 1e-9

# ---- example inputs: rough regime of dilute Cu-Al near 1170 K, ----
# ---- except k and the activation energy, which are only illustrative ----
D_cm, k_cm, DB_cm = 1e-5, 2e-3, 8e-10
N_eq, N_B, n_ox = 3e-5, 5e-3, 1.5
V_metal, V_oxide = 7.0, 13.0          # cm^3 per mole of Cu and of AlO1.5
temperature, shift, activation = 1170.0, 10.0, 2.0e5
D, k, D_B = D_cm * 1e8, k_cm * 1e4, DB_cm * 1e8   # um^2/s, um/s, um^2/s
e = N_eq / (n_ox * N_B)
L, v0 = D / k, k * e
g = similarity_root(e)
assert abs((e / (2 * g * g) - 1) / (e / 3) - 1) < 0.01
print("EXAMPLE INPUTS")
print("D = %.1e cm2/s, k = %.1e cm/s" % (D_cm, k_cm))
print("N_eq = %.1e, N_B = %.1e, n = %.1f" % (N_eq, N_B, n_ox))
print("solute diffusivity D_B = %.1e cm2/s" % DB_cm)
print("molar volumes: metal %.0f, oxide %.0f cm3/mol" % (V_metal, V_oxide))
print("temperature %.0f K, activation energy %.0f kJ/mol"
      % (temperature, activation / 1e3))
print("EXAMPLE RESULTS")
print("e = %.4f" % e)
print("initial front speed v0 = %.4f um/s" % v0)
print("parabolic constant 2 L v0 = %.3f um2/s" % (2 * L * v0))
print("equal-resistance depth L = %.1f um = %.1e cm" % (L, L * 1e-4))
print("asymptote-crossing depth 2L = %.1f um = %.1e cm" % (2 * L, 2 * L * 1e-4))
print("time to reach L: %.1f s; to reach 2L: %.1f s"
      % (1.5 * L / v0, 4 * L / v0))
t_cross = 2 * L / v0
print("asymptotes cross at %.1f s; true depth then %.2f um"
      % (t_cross, depth_law(t_cross, v0, L)))
for t in (60.0, 600.0, 3600.0, 36000.0):
    print("t=%6.0f s: X %.2f, linear %.2f, parabolic %.2f um"
          % (t, depth_law(t, v0, L), v0 * t, np.sqrt(2 * L * v0 * t)))
hour = 3600.0
X = depth_law(hour, v0, L)
print("at 3600 s: N_s/N_eq = %.3f, front speed = %.4f um/s"
      % (X / (X + L), v0 / (1 + X / L)))
print("at 3600 s: X^2/t = %.3f um2/s, %.3f of true constant"
      % (X * X / hour, X * X / hour / (2 * L * v0)))

# ---- sizes of neglected effects at one hour ----
T_hour = v0 * hour / L
X_storage = L * brentq(lambda a: a + a * a / 2 + e * storage_term(a) - T_hour, 0, 50)

b = D_B / (v0 * L)
delay = D_B / v0 ** 2
exhaustion = np.pi * delay / 4
X_solute = depth_law((hour - delay) / (1 + b), v0, L)
first, _ = mobile_solute(0.025, 13.0, 15.0, D_B, v0, L)
assert abs(first / exhaustion - 1) < 0.06     # half-cell offset of the grid
_, X_mobile = mobile_solute(0.1, hour, 150.0, D_B, v0, L)
assert abs(X_mobile - X_solute) < 0.3         # um; cell width is 0.1 um

volume_fraction = N_B * V_oxide / V_metal
obstruction = (1 - volume_fraction) / (1 + volume_fraction / 2)
X_obstructed = depth_law(hour, v0, L * obstruction)
film_nm = 1e3 * v0 * exhaustion * volume_fraction


def second_order_flux(a):
    """Surface flux k N_eq (1-s^2)/2 balanced with diffusion k N_eq s/a."""
    s = brentq(lambda s: s - a * (1 - s * s) / 2, 0, 1, xtol=1e-13)
    return (1 - s * s) / 2


def second_order_time(a):
    return a + (a * np.sqrt(1 + a * a) + np.arcsinh(a)) / 2


for a in (0.5, 3.0):
    direct = quad(lambda z: 1 / second_order_flux(z), 0, a)[0]
    assert abs(direct / second_order_time(a) - 1) < 1e-7
X_second = L * brentq(lambda a: second_order_time(a) - T_hour, 0, 50)

# both oxygen conductances are given the same illustrative activation energy;
# in CO2/CO gas of fixed composition the rise with temperature would be larger
speedup = np.exp(activation / R * (1 / temperature - 1 / (temperature + shift)))
X_warm = depth_law(hour * speedup, v0, L)

print("NEGLECTED EFFECTS, depth at 3600 s (law %.2f um)" % X)
for label, value in (("oxygen storage", X_storage),
                     ("mobile solute, estimate", X_solute),
                     ("mobile solute, simulation", X_mobile),
                     ("particle obstruction", X_obstructed),
                     ("second-order surface", X_second),
                     ("%.0f K hotter" % shift, X_warm)):
    print("%s: %.2f um (%+.2f %%)" % (label, value, 100 * (value / X - 1)))
print("b = %.4f, start-up delay D_B/v0^2 = %.2f s" % (b, delay))
print("surface solute exhausted: formula %.2f s, sim %.2f s"
      % (exhaustion, first))
print("nominal early surface oxide: %.2f nm" % film_nm)
print("oxide volume fraction %.4f, D factor %.4f"
      % (volume_fraction, obstruction))
print("rate factor for %.0f K: %.3f" % (shift, speedup))
print("all good")
```

Printed output:

```
TRANSIENT SIMULATION, e = 0.10 (reduced units)
X/L=0.5: T sim 0.6343, law 0.6250, corrected 0.6347
   N_s/N_eq: sim 0.328, law 0.333
X/L=1.0: T sim 1.5325, law 1.5000, corrected 1.5333
   N_s/N_eq: sim 0.496, law 0.500
X/L=2.0: T sim 4.1090, law 4.0000, corrected 4.1111
   N_s/N_eq: sim 0.663, law 0.667
exponent at X/L=1: sim 0.745, law 0.750
exponent at X/L=2: sim 0.664, law 0.667
t/X plot, intercept/slope: 1.927 L (law 2 L)
EXAMPLE INPUTS
D = 1.0e-05 cm2/s, k = 2.0e-03 cm/s
N_eq = 3.0e-05, N_B = 5.0e-03, n = 1.5
solute diffusivity D_B = 8.0e-10 cm2/s
molar volumes: metal 7, oxide 13 cm3/mol
temperature 1170 K, activation energy 200 kJ/mol
EXAMPLE RESULTS
e = 0.0040
initial front speed v0 = 0.0800 um/s
parabolic constant 2 L v0 = 8.000 um2/s
equal-resistance depth L = 50.0 um = 5.0e-03 cm
asymptote-crossing depth 2L = 100.0 um = 1.0e-02 cm
time to reach L: 937.5 s; to reach 2L: 2500.0 s
asymptotes cross at 1250.0 s; true depth then 61.80 um
t=    60 s: X 4.59, linear 4.80, parabolic 21.91 um
t=   600 s: X 35.44, linear 48.00, parabolic 69.28 um
t=  3600 s: X 126.92, linear 288.00, parabolic 169.71 um
t= 36000 s: X 488.98, linear 2880.00, parabolic 536.66 um
at 3600 s: N_s/N_eq = 0.717, front speed = 0.0226 um/s
at 3600 s: X^2/t = 4.474 um2/s, 0.559 of true constant
NEGLECTED EFFECTS, depth at 3600 s (law 126.92 um)
oxygen storage: 126.82 um (-0.07 %)
mobile solute, estimate: 125.04 um (-1.48 %)
mobile solute, simulation: 125.05 um (-1.47 %)
particle obstruction: 126.28 um (-0.50 %)
second-order surface: 111.99 um (-11.76 %)
10 K hotter: 141.79 um (+11.71 %)
b = 0.0200, start-up delay D_B/v0^2 = 12.50 s
surface solute exhausted: formula 9.82 s, sim 10.07 s
nominal early surface oxide: 7.29 nm
oxide volume fraction 0.0093, D factor 0.9861
rate factor for 10 K: 1.190
all good
```
